# Gauge-origin independence of the magnetic energy of a one-electron atom: verification in Python

```python
# Hydrogenic 1s state, fixed nucleus of charge Z at the origin, uniform field B, Hartree units.
# H = (p+A)^2/2 - Z/r, A = B x (r-d)/2, d = gauge origin, k = B x d/2, dp = part of d normal to B.
# Result under test: E_dia = B^2(<x^2+y^2> + dp^2)/8, E_para = -B^2 dp^2 S/8, where
# S = sum of oscillator strengths f = 2|<n|p_y|1s>|^2/(E_n-E_0) = 1 (Thomas-Reiche-Kuhn,
# bound plus continuum), so the B^2 energy B^2/(4Z^2) does not depend on d.
# q = continuum wave number, zeta = exponent of a single p-type Slater function.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre
from scipy.constants import physical_constants as pc
from pyscf import gto

# ---- symbolic: expansion of H, gauge identity, first-order function
x, y, z = sp.symbols('x y z', real=True)
Z = sp.symbols('Z', positive=True)
X = (x, y, z)
rv = sp.Matrix(X)
Bv = sp.Matrix(sp.symbols('B1:4', real=True))
dv = sp.Matrix(sp.symbols('d1:4', real=True))
g = sp.Function('g')(x, y, z)
Ad, A0, kv = Bv.cross(rv - dv) / 2, Bv.cross(rv) / 2, Bv.cross(dv) / 2
def mech(A, i, h):
    return -sp.I * sp.diff(h, X[i]) + A[i] * h
full = sum(mech(Ad, i, mech(Ad, i, g)) for i in range(3)) / 2
pg = sp.Matrix([-sp.I * sp.diff(g, s) for s in X])
def dot(a, b):
    return sum(a[i] * b[i] for i in range(3))
cr = Bv.cross(rv - dv)
split = (-sum(sp.diff(g, s, 2) for s in X) / 2 + dot(Bv, rv.cross(pg)) / 2
         - dot(kv, pg) + dot(cr, cr) * g / 8)
assert sp.expand(full - split) == 0
phase = sp.exp(sp.I * dot(kv, rv))
for i in range(3):
    assert sp.simplify(sp.expand((mech(Ad, i, phase * g) - phase * mech(A0, i, g)) / phase)) == 0
r = sp.sqrt(x**2 + y**2 + z**2)
psi = sp.sqrt(Z**3 / sp.pi) * sp.exp(-Z * r)
trial = y * psi
resid = (-sum(sp.diff(trial, s, 2) for s in X) / 2 - Z * trial / r + Z**2 * trial / 2
         + sp.diff(psi, y))
for pt in [(0.3, 0.7, -0.4, 1.0), (1.1, -0.2, 0.5, 2.0), (-0.6, 0.9, 0.1, 3.0)]:
    assert abs(resid.subs(dict(zip((x, y, z, Z), pt))).evalf()) < 1e-12

# ---- three-dimensional quadrature at Z = 2
t, w = np.polynomial.legendre.leggauss(80)
c, wc = np.polynomial.legendre.leggauss(8)
ph = 2 * np.pi * np.arange(12) / 12
Rg, Cg, Pg = np.meshgrid(10 * (t + 1), c, ph, indexing='ij')
Wg = (10 * w)[:, None, None] * wc[None, :, None] * (2 * np.pi / 12) * Rg**2
Sg = np.sqrt(1 - Cg**2)
def average(expr):
    fn = sp.lambdify(X, expr.subs(Z, 2), 'numpy')
    return np.sum(Wg * fn(Rg * Sg * np.cos(Pg), Rg * Sg * np.sin(Pg), Rg * Cg))
rho2_Z2 = average((x**2 + y**2) * psi**2)
para_Z2 = average(psi * sp.diff(trial, y))
assert abs(rho2_Z2 - 2 / 2**2) < 1e-10 and abs(para_Z2 - 0.5) < 1e-10
print(f"Z=2: <x^2+y^2> = {rho2_Z2:.8f} bohr^2")
print(f"Z=2: -E_para/k^2 from first-order function = {para_Z2:.8f}")

# ---- bound oscillator strengths, Z = 1
u1s = lambda s: 2 * s * np.exp(-s)
def f_bound(n):
    return 256 / 3 * n**5 / (n * n - 1)**4 * np.exp(2 * n * np.log1p(-2 / (n + 1)))
opt = dict(limit=400, epsabs=1e-13, epsrel=1e-12)
for n in range(2, 7):
    u = lambda s: s * s * np.exp(-s / n) * eval_genlaguerre(n - 2, 3, 2 * s / n)
    norm = quad(lambda s: u(s)**2, 0, 60 * n, **opt)[0]
    dE = 0.5 - 0.5 / n**2
    fv = 2 * quad(lambda s: u(s) * u1s(s), 0, 60, **opt)[0]**2 / (3 * dE * norm)
    fl = 2 * dE * quad(lambda s: u(s) * s * u1s(s), 0, 60, **opt)[0]**2 / (3 * norm)
    assert abs(fv - f_bound(float(n))) < 1e-9 and abs(fl - fv) < 1e-9
    print(f"f(1s->{n}p) = {fv:.6f}, excitation energy {dE:.6f} hartree")

# ---- continuum density against energy-normalized Coulomb functions
def dfdE(q):
    return 256 / 3 * np.exp(-4 * np.arctan(q) / q) / ((1 + q * q)**4 * -np.expm1(-2 * np.pi / q))
t, w = np.polynomial.legendre.leggauss(100)
rs, ws = 18 * (t + 1), 18 * w
for q in (0.5, 1.0, 2.0):
    uq = np.sqrt(2 / (np.pi * q)) * np.array([float(mp.re(mp.coulombf(1, -1 / q, q * s))) for s in rs])
    dE = (1 + q * q) / 2
    dv_ = 2 * np.sum(ws * uq * u1s(rs))**2 / (3 * dE)
    dl_ = 2 * dE * np.sum(ws * uq * rs * u1s(rs))**2 / 3
    assert abs(dv_ / dfdE(q) - 1) < 1e-7 and abs(dl_ / dv_ - 1) < 1e-7
    print(f"df/dE at q = {q:.1f} /bohr: {dv_:.6f} per hartree")
print(f"df/dE at threshold: {dfdE(1e-6):.6f} per hartree")
nmax = 20000
S_b = np.sum(f_bound(np.arange(2., nmax + 1))[::-1]) + 128 / 3 * np.exp(-4) / (nmax + 0.5)**2
S_c = sum(quad(lambda q: q * dfdE(q), a, b, **opt)[0] for a, b in [(0, 2), (2, 30), (30, np.inf)])
assert abs(S_b + S_c - 1) < 1e-9
print(f"S bound = {S_b:.6f}, S continuum = {S_c:.6f}, total = {S_b + S_c:.9f}")

# ---- exact 1s plus one p function y exp(-zeta r)
def S_quad(ze):
    u = lambda s: s * s * np.exp(-ze * s)
    du = lambda s: (2 * s - ze * s * s) * np.exp(-ze * s)
    nn = quad(lambda s: u(s)**2, 0, 150, **opt)[0]
    e = quad(lambda s: du(s)**2 / 2 + (1 / s**2 - 1 / s) * u(s)**2, 0, 150, **opt)[0] / nn
    return 2 * quad(lambda s: u(s) * u1s(s), 0, 150, **opt)[0]**2 / (3 * nn * (e + 0.5))
for ze in (0.5, 0.8, 1.0, 1.2, 2.0):
    val = S_quad(ze)
    assert abs(val - 256 * ze**5 / ((1 + ze)**8 * (ze * ze - ze + 1))) < 1e-9
    print(f"S(zeta = {ze:.1f} /bohr) = {val:.6f}")
assert abs(S_quad(0.5) - f_bound(2.0)) < 1e-9 and abs(S_quad(1.0) - 1) < 1e-9
assert S_quad(0.97) < 1 - 1e-5 and S_quad(1.03) < 1 - 1e-5

# ---- full diagonalization in Gaussian bases on the proton, B along z, oblique d
d_vec = np.array([1.2, 1.6, 0.9])
dp = np.hypot(d_vec[0], d_vec[1])
B = 0.01
print(f"d = {d_vec.tolist()} bohr, d_perp = {dp:.4f} bohr")
big = ([[l, [0.01 * 2.0**j, 1.0]] for l in (0, 1) for j in range(22)]
       + [[l, [0.01 * 2.0**j, 1.0]] for l in (2, 3) for j in range(12)])
def setup(basis):
    mol = gto.M(atom='H 0 0 0', basis={'H': basis}, spin=1, unit='Bohr', verbose=0)
    e, C = eigh(mol.intor('int1e_kin') + mol.intor('int1e_nuc'), mol.intor('int1e_ovlp'))
    def ops(d):
        with mol.with_common_orig(d):
            Lz = -1j * mol.intor('int1e_cg_irxp', comp=3)[2]
            rr = mol.intor('int1e_rr', comp=9)
        return C.T @ Lz @ C, C.T @ (rr[0] + rr[4]) @ C
    cache = {0: ops(np.zeros(3)), 1: ops(d_vec)}
    def shift(field, moved):
        Lz, rho = cache[moved]
        H = np.diag(e - e[0]) + field * Lz / 2 + field**2 * rho / 8
        H = (H + H.conj().T) / 2
        v = np.linalg.eigh(H)[1][:, 0]
        return float(np.real(v.conj() @ H @ v))   # Rayleigh quotient: less rounding noise
    py = C.T @ mol.intor('int1e_ipovlp', comp=3)[1] @ C
    S = 2 * np.sum(py[1:, 0]**2 / (e[1:] - e[0]))
    return e[0], S, cache[0][1][0, 0], shift
print("basis: E0/hartree, S, <x^2+y^2>/bohr^2, E2/B^2 at d=0, E2/B^2 at d (a.u.)")
res = {}
for name, basis in [('sto-3g', gto.basis.load('sto-3g', 'H')),
                    ('cc-pvdz', gto.basis.load('cc-pvdz', 'H')),
                    ('aug-cc-pvtz', gto.basis.load('aug-cc-pvtz', 'H')), ('even-tempered', big)]:
    e0, S, rho2, shift = setup(basis)
    h = 0.004   # Richardson step removes the B^4 term
    c2 = [(4 * shift(h / 2, m) / (h / 2)**2 - shift(h, m) / h**2) / 3 for m in (0, 1)]
    assert abs(c2[0] - rho2 / 8) < 1e-6
    assert abs(c2[1] - (rho2 + dp**2 * (1 - S)) / 8) < 1e-6
    res[name] = (e0, S, rho2, shift, c2)
    print(f"{name}: {e0:.6f} {S:.6f} {rho2:.6f} {c2[0]:.6f} {c2[1]:.6f}")
assert abs(res['sto-3g'][1]) < 1e-12
e0, S, rho2, shift, c2 = res['even-tempered']
assert abs(e0 + 0.5) < 1e-5 and abs(S - 1) < 1e-4 and abs(c2[1] - 0.25) < 1e-4
Bs = 0.1
s0, s1 = shift(Bs, 0), shift(Bs, 1)
assert abs(s1 - s0) < 1e-6 and abs(s0 - Bs**2 / 4) > 1e-5
print(f"B = {Bs}: E-E0 at d=0 {s0:.7e}, at d {s1:.7e} hartree")
print(f"B = {Bs}: B^2/4 = {Bs**2/4:.7e}, B^2 dp^2/8 = {Bs**2*dp**2/8:.7e} hartree")

# ---- worked example, hydrogen
rho2_H = 2 / 3 * quad(lambda s: s * s * u1s(s)**2, 0, 60, **opt)[0]
extra = B**2 * dp**2 / 8
total = B**2 * rho2_H / 8 + extra * (1 - S_b - S_c)
assert abs(shift(B, 1) - total) < 1e-8   # B^4 term is a few 1e-9 hartree
au_T = pc['atomic unit of mag. flux density'][0]
au_xi = pc['atomic unit of magnetizability'][0]
print(f"B = {B} a.u. = {B*au_T:.2f} T, |k| = {B*dp/2:.4f} /bohr")
print(f"<x^2+y^2> = {rho2_H:.6f} bohr^2")
print(f"E_dia at d=0 = {B**2*rho2_H/8:.6e} hartree")
print(f"extra E_dia = {extra:.6e} hartree")
print(f"E_dia at d = {B**2*rho2_H/8+extra:.6e} hartree")
print(f"E_para 2p = {-extra*f_bound(2.0):.6e} hartree")
print(f"E_para bound = {-extra*S_b:.6e} hartree")
print(f"E_para continuum = {-extra*S_c:.6e} hartree")
print(f"E_para total = {-extra*(S_b+S_c):.6e} hartree")
print(f"E2 total = {total:.6e} hartree = {total*pc['Hartree energy in eV'][0]*1e3:.5f} meV")
print(f"diagonalized E-E0 at d = {shift(B, 1):.5e} hartree")
print(f"E2 with bound states only = {total+extra*S_c:.6e} hartree")
print(f"relative error, bound only = {extra*S_c/total:.4f}")
print(f"xi_dia = {-(rho2_H+dp**2)/4:.6f} a.u., xi_para = {dp**2*(S_b+S_c)/4:.6f} a.u.")
xi = -2 * total / B**2
print(f"xi total = {xi:.6f} a.u. = {xi*au_xi:.5e} J/T^2")
print("finished without a failed check")
```

Output:

```
Z=2: <x^2+y^2> = 0.50000000 bohr^2
Z=2: -E_para/k^2 from first-order function = 0.50000000
f(1s->2p) = 0.416197, excitation energy 0.375000 hartree
f(1s->3p) = 0.079102, excitation energy 0.444444 hartree
f(1s->4p) = 0.028991, excitation energy 0.468750 hartree
f(1s->5p) = 0.013938, excitation energy 0.480000 hartree
f(1s->6p) = 0.007799, excitation energy 0.486111 hartree
df/dE at q = 0.5 /bohr: 0.856256 per hartree
df/dE at q = 1.0 /bohr: 0.230905 per hartree
df/dE at q = 2.0 /bohr: 0.015587 per hartree
df/dE at threshold: 1.562935 per hartree
S bound = 0.565004, S continuum = 0.434996, total = 1.000000000
S(zeta = 0.5 /bohr) = 0.416197
S(zeta = 0.8 /bohr) = 0.906214
S(zeta = 1.0 /bohr) = 1.000000
S(zeta = 1.2 /bohr) = 0.936145
S(zeta = 2.0 /bohr) = 0.416197
d = [1.2, 1.6, 0.9] bohr, d_perp = 2.0000 bohr
basis: E0/hartree, S, <x^2+y^2>/bohr^2, E2/B^2 at d=0, E2/B^2 at d (a.u.)
sto-3g: -0.466582 0.000000 1.299048 0.162381 0.662381
cc-pvdz: -0.499278 0.385504 1.981705 0.247713 0.554961
aug-cc-pvtz: -0.499821 0.993784 2.005538 0.250692 0.253800
even-tempered: -0.500000 1.000000 2.000001 0.250000 0.250000
B = 0.1: E-E0 at d=0 2.4735215e-03, at d 2.4735301e-03 hartree
B = 0.1: B^2/4 = 2.5000000e-03, B^2 dp^2/8 = 5.0000000e-03 hartree
B = 0.01 a.u. = 2350.52 T, |k| = 0.0100 /bohr
<x^2+y^2> = 2.000000 bohr^2
E_dia at d=0 = 2.500000e-05 hartree
extra E_dia = 5.000000e-05 hartree
E_dia at d = 7.500000e-05 hartree
E_para 2p = -2.080984e-05 hartree
E_para bound = -2.825021e-05 hartree
E_para continuum = -2.174979e-05 hartree
E_para total = -5.000000e-05 hartree
E2 total = 2.500000e-05 hartree = 0.68028 meV
diagonalized E-E0 at d = 2.49973e-05 hartree
E2 with bound states only = 4.674979e-05 hartree
relative error, bound only = 0.8700
xi_dia = -1.500000 a.u., xi_para = 1.000000 a.u.
xi total = -0.500000 a.u. = -3.94552e-29 J/T^2
finished without a failed check
```
